# Collective Diffusion and Drift Mobility of Vacancies under Site Exclusion, part 2

Vacancies on a periodic simple cubic lattice of \(M\) sites with spacing \(a\) interact only through site exclusion; Coulomb forces are left out. The problem is how collective diffusion and drift mobility depend on the mean occupancy \(c\). The number \(n_i\) is 1 if site \(i\) holds a vacancy and 0 if it holds an ion, angle brackets average over configurations, \(N\) is the number of vacancies, and \(\rho=c/a^3\).

The algebra uses atomic units. A vacancy has charge \(Z\), and the temperature \(T\) enters through \(k_BT\). In SI formulas \(e\) is the elementary charge and \(\varepsilon_r\varepsilon_0\) the permittivity.

At zero field a vacancy jumps to each empty neighbour at rate \(\Gamma\). In a uniform field \(F\) along \(+x\), the rates along and against it are
\[
\Gamma_+=\Gamma e^{u/2},\qquad \Gamma_-=\Gamma e^{-u/2},
\]
with \(u=ZFa/k_BT\). The part of the barrier even in \(F\), of order \(F^2\), is neglected.

The coefficient \(D\) is defined at zero field by the flux density \(j=-D\,\partial\rho/\partial x\). Part (a) of the theorem, already proved, gives \(D=\Gamma a^2\) for every \(c\). A density wave of wave number \(k\) along \(x\) decays at the rate \(\lambda_k=2\Gamma[1-\cos(ka)]\), which approaches \(Dk^2\) at long wavelengths.

The mobility \(\mu\) is the weak-field mean velocity per vacancy, blocked ones included, divided by \(F\). Part (b), proved next, states
\[
v=a(1-c)(\Gamma_+-\Gamma_-),
\]
\[
\mu(c)=(1-c)\frac{ZD}{k_BT}.
\]

Lemma 2 showed that at fixed \(N\) equal probability for all configurations is stationary in any uniform field along \(x\). Filling sites independently with probability \(c\) is therefore stationary too.

The numerical tests use a periodic rectangle of 4 by 3 sites and a ring of eight. On the ring, the decay rates of the longest density wave are compared with exclusion alone ("free") and with neighbour repulsion. The "closure error" compares exact mean occupations with the linear one-particle equation.

### Proof of part (b)

In the independently filled state, neighbouring sites satisfy
\[
\langle n_i(1-n_j)\rangle=c(1-c)=\langle n_j(1-n_i)\rangle .
\]
The net number of jumps per time through a bond along the field is
\[
I=\Gamma_+c(1-c)-\Gamma_-c(1-c)=c(1-c)(\Gamma_+-\Gamma_-).
\]
There is one such bond per site and a mean of \(c\) vacancies per site. Each net jump advances a vacancy by \(a\), so the mean velocity per vacancy is
\[
v=\frac{aI}{c}=a(1-c)(\Gamma_+-\Gamma_-)=2a(1-c)\Gamma\sinh\frac u2 .
\]
For a weak field, \(2\sinh(u/2)=u(1+u^2/24+\cdots)\). The leading term gives
\[
v=(1-c)\Gamma a\,\frac{ZFa}{k_BT}=(1-c)\frac{ZD}{k_BT}F ,
\]
and division by \(F\) gives \(\mu(c)\). \(\square\)

Within the assumed rates, the factor \(1-c\) holds at strong fields as well; the field changes only the hyperbolic sine.

### Remark 5: a finite number of sites

If \(N\) is fixed, a given site is occupied with probability \(N/M\). Given that it is occupied, a particular other site is empty with probability \((M-N)/(M-1)\), since \(M-1\) sites remain and \(M-N\) of them are empty. The velocity is therefore
\[
v_N=a(\Gamma_+-\Gamma_-)\frac{M-N}{M-1},
\]
which tends to the previous result for a large lattice at fixed \(c=N/M\).

The stationary master equation was solved on the 12-site rectangle for every \(N\) from 1 to 11 at \(u=0.01\), as a test of Lemma 2 and of this velocity. For \(N=5\) the velocity divided by \(\Gamma au\) came out as 0.6364, which is \(7/11\). Averaging the solutions over \(N\) for independently filled sites gave mobilities of 0.9500, 0.7000 and 0.4000 times the dilute value at \(c=0.05\), 0.30 and 0.60.

### Remark 6: conductivity and the view from the ions

The electrical conductivity is the charge density of the vacancies times their mobility:
\[
\sigma=Z\frac{c}{a^3}\mu(c)=\frac{Z^2D}{a^3k_BT}\,c(1-c).
\]
At fixed \(D\) and \(T\) it is proportional to \(c\) when vacancies are rare and largest at \(c=1/2\), where the derivative \(1-2c\) vanishes. It is unchanged when \(c\) and \(1-c\) are exchanged, as it must be: each vacancy jump is an ion jump in the opposite direction. Sharing the same current among the ions, of which there are \(1-c\) per site, gives a speed per ion proportional to \(c\). An ion can move only if it has a vacancy beside it.

### Corollary: the generalized Einstein relation

The dilute relation \(D=k_BT\mu/Z\) fails at finite occupancy, because \(\mu\) depends on \(c\) and \(D\) does not. Thermodynamics supplies the missing factor.

The number of ways to place \(N\) vacancies on \(M\) sites is
\[
W(N)=\frac{M!}{N!(M-N)!}.
\]
All arrangements have the same energy apart from a constant per vacancy, which is dropped. The free energy is then \(-k_BT\ln W\), and adding one vacancy costs the chemical potential
\[
\eta=k_BT\ln\frac{W(N)}{W(N+1)}=k_BT\ln\frac{N+1}{M-N}.
\]
For a large lattice this becomes
\[
\eta=k_BT\ln\frac{c}{1-c}.
\]
Since \(\ln[c/(1-c)]=\ln c-\ln(1-c)\), its derivative is
\[
\frac{d\eta}{dc}=k_BT\left(\frac1c+\frac1{1-c}\right)=\frac{k_BT}{c(1-c)} .
\]

In linear response near local equilibrium, a gradient of \(\eta\) drives the vacancies as a force \(-\partial\eta/\partial x\) would. The velocity per unit force is \(\mu/Z=(1-c)D/k_BT\), so the flux density is
\[
j=-\frac{c}{a^3}\,\frac{(1-c)D}{k_BT}\,\frac{k_BT}{c(1-c)}\,\frac{\partial c}{\partial x}
=-\frac{D}{a^3}\frac{\partial c}{\partial x}.
\]
The blocking factor in the mobility cancels the factor \(1/(1-c)\) in the thermodynamic driving force. The relation between the two coefficients is
\[
D=\frac{k_BT}{Z}\,\frac{\mu(c)}{1-c}.
\]
Applying the dilute relation to a measured mobility would give \((1-c)D\), which is too small by the fraction \(c\) for this model. As a numerical test at \(c=0.30\), the mobility from the master equation was combined with the slope of \(\eta\) from counting arrangements on \(10^6\) sites. The result was \(D=1.0000\,\Gamma a^2\).

### Corollary: the profile in a closed film

Suppose that the occupancy and the field vary slowly over a spacing, and that the vacancies have had time to reach local equilibrium. Neighbouring sites are then nearly independent to leading order. Slow variation of the mean occupancy alone would not ensure this, because a state with a uniform mean can still be strongly correlated. Adding weak-field drift to diffusion gives
\[
a^3j=-D\frac{\partial c}{\partial x}+\frac{ZDF}{k_BT}c(1-c).
\]
In a closed film at equilibrium \(j=0\). For a uniform field, dividing by \(Dc(1-c)\) and integrating over \(x\) gives
\[
\ln\frac{c}{1-c}=\frac{ZFx}{k_BT}+s,
\]
where the constant \(s\) is set by the total number of vacancies. This is a Fermi profile. It has the form familiar from electrons because in both cases a state holds at most one particle; the vacancies here are classical. Where \(c\ll1\) it reduces to the exponential Boltzmann profile.

The profile was compared with the exact equilibrium of 80 vacancies on a row of 200 sites, with \(u=0.02\) per spacing. The largest error in occupancy was 0.0016. An exponential with the same total number was wrong by as much as 0.80. Without the constraint of fixed \(N\), the equilibrium probability factorizes over sites and the mean occupations follow the Fermi profile at each site, so the small remaining error comes from fixing \(N\).

### Example: yttrium-doped hafnium dioxide

Yttrium stabilizes cubic hafnium dioxide, whose oxygen sublattice is simple cubic, and its charge is compensated by oxygen vacancies. If a fraction \(x_Y\) of the cations is yttrium, each yttrium ion lacks one positive charge relative to hafnium. There are two oxygen sites per cation, and each vacancy has charge \(+2\). Neutrality requires \(2\times2c=x_Y\), or \(c=x_Y/4\).

The inputs are rough typical values: \(x_Y=0.20\), \(a=0.255\) nm (half of a cubic cell edge of about 0.51 nm), a barrier of 0.70 eV, an attempt frequency of \(10^{13}\) Hz and a temperature of 400 K, where \(k_BT=0.03447\) eV. Then \(c=0.05\), and
\[
\Gamma=10^{13}\,e^{-0.70/0.03447}\ \text{s}^{-1}=1.5\times10^4\ \text{s}^{-1},
\]
\[
D=\Gamma(2.55\times10^{-8}\ \text{cm})^2=9.9\times10^{-12}\ \text{cm}^2/\text{s}.
\]
The dilute mobility is \(2D/(0.03447\ \text{V})=5.7\times10^{-10}\) cm²/Vs. Multiplication by 0.95 gives
\[
\mu=5.4\times10^{-10}\ \text{cm}^2/\text{Vs}=1.3\times10^{-8}\ \text{a.u.}
\]
With \(3.0\times10^{21}\) vacancies per cm³, the conductivity is \(5.2\times10^{-7}\) S/cm.

With the cubic structure, spacing, barrier and temperature held fixed, raising \(x_Y\) from 0.08 to 0.40 raises \(c\) from 0.02 to 0.10. The mobility falls from 5.60 to \(5.14\times10^{-10}\) cm²/Vs, while \(D\) stays the same. The conductivity grows by a factor of 4.6 instead of 5. This is the effect of exclusion alone. In the closely related yttrium-doped zirconium dioxide, the measured conductivity passes through a maximum when a few per cent of the oxygen sites are vacant and then falls, which exclusion cannot explain.

In a field of 1 MV/cm a jump along the field gains 0.051 eV. This exceeds \(k_BT\), and the hyperbolic sine raises the velocity by 9% over its weak-field value. The neglected even part of the barrier enters at the same order \(F^2\); for a sinusoidal path with this barrier it lowers the velocity by about 0.6%, and in the real oxide its size is not known from this model. The velocity is \(5.9\times10^3\) nm/s, and a vacancy would cross a 10 nm film in 1.7 ms if the field persisted. For the slowest density wave of a closed film of this thickness, with \(k=\pi/(10\ \text{nm})\), the discrete lattice lowers the decay rate by 0.05% relative to \(Dk^2\).

### Where the real oxide departs from the model

The example is an ideal reference, not a prediction. Two point charges of \(+2\) at one spacing, screened by a bulk relative permittivity of 25, repel with 0.90 eV, or 26 \(k_BT\). Bulk screening is itself doubtful at this distance. With random occupation at \(c=0.05\), a vacancy has at least one neighbouring vacancy with probability 0.26, so a repulsion of this size would alter the arrangement strongly. Binding to yttrium, taken roughly as 0.3 eV, would multiply the escape rate from a bound site by \(1.7\times10^{-4}\). Such sites are not rare: with yttrium placed at random, \(1-0.8^4=59\%\) of the oxygen sites have an yttrium ion among their four nearest cations. These effects far outweigh the 5% correction from exclusion. The result is also sensitive to the barrier and the temperature: lowering the barrier by 0.1 eV multiplies \(D\) by 18, and cooling to 300 K at fixed barrier reduces \(D\) to \(1.1\times10^{-14}\) cm²/s. Tunnelling through a parabolic barrier, with its curvature set by the attempt frequency, adds 6% to the rate; in a one-dimensional picture, quantization of a harmonic well of the same frequency adds about as much again. The field is a quarter of a rough breakdown field of 4 MV/cm.

Sustained drift also needs electrodes that supply and remove vacancies, for instance by exchanging oxygen. Suppose that they block and that the charge on the electrodes stays fixed. A displacement \(s_0\) of all vacancies then leaves a surface charge on each side of the film. In SI units, with vacancy density \(\rho\), this charge cancels the field when
\[
Ze\rho s_0=\varepsilon_r\varepsilon_0F .
\]
Here \(s_0=0.023\) nm, less than a tenth of one jump. At the full-field velocity this mean displacement takes 3.9 µs, far less than the transit time. If the voltage is held fixed instead, the source adds charge to the electrodes, and the vacancies must move farther before the field in the interior vanishes.

The same space charge changes the relaxation of a density wave when the yttrium is immobile. A density excess \(\delta\rho\) creates a field with \(\partial\delta F/\partial x=Ze\,\delta\rho/(\varepsilon_r\varepsilon_0)\), and the current \(\sigma\,\delta F\) carries the excess away. In linearized mean-field theory, with the charge on the electrodes held fixed, the decay rate becomes
\[
Dk^2+\frac{\sigma}{\varepsilon_r\varepsilon_0}.
\]
For \(k=\pi/(10\ \text{nm})\) the first term is about \(10^2\) s\(^{-1}\). The second is about \(2\times10^5\) s\(^{-1}\), close to the inverse of the 3.9 µs above. The second number is only an estimate. The screening length of the mean-field theory, \(\sqrt{D\varepsilon_r\varepsilon_0/\sigma}\approx0.06\) nm, is shorter than the site spacing, so the correlations between vacancies that this theory omits are strong. At fixed voltage the electrodes recharge as the vacancies move, and the slowest mode of the film is the charging of the two boundary layers. For film thickness \(L\) and screening length \(\ell\) its mean-field rate is about \(2D/(L\ell)\approx3\times10^3\) s\(^{-1}\), some 30 times \(Dk^2\). In either case the gap to \(Dk^2\) is wide enough that the coefficient \(D=\Gamma a^2\) cannot be expected to describe the relaxation of uncompensated vacancy charge in such a film. It applies when Coulomb forces are absent, as the theorem assumes. The input values used here are listed in the numerical output that follows.

## Computed results

```
LATTICE TESTS (jump rate = spacing = kBT = 1)
Mean-occupation closure error: 2.8e-16
Ring sites: 8; repulsion in control: 2.0 kBT
N=1: decay rate free 0.5858, with repulsion 0.5858
N=2: decay rate free 0.5858, with repulsion 0.9102
N=4: decay rate free 0.5858, with repulsion 1.9390
N=6: decay rate free 0.5858, with repulsion 0.9102
c=0.05: mobility / dilute mobility = 0.9500
c=0.30: mobility / dilute mobility = 0.7000
c=0.60: mobility / dilute mobility = 0.4000
12-site torus, N=5: velocity / bias = 0.6364
D from mobility and counting, c=0.30: 1.0000
Profile: 200 sites, 80 vacancies
Largest error of Fermi profile: 0.00157
Largest error of dilute exponential: 0.801
EXAMPLE: Y-doped cubic HfO2, rough typical inputs
Spacing: 0.255 nm; barrier: 0.70 eV
Attempt frequency: 1.0e+13 Hz
Temperature: 400 K; kBT: 0.03447 eV
Vacancy charge: 2 e; permittivity: 25
Y cation fraction: 0.20; c: 0.050
Field: 1.0 MV/cm; film: 10.0 nm
Jump rate per direction: 1.515e+04 1/s
Collective diffusion D: 9.851e-12 cm2/s
Dilute mobility: 5.716e-10 cm2/Vs
Mobility at c: 5.430e-10 cm2/Vs = 1.276e-08 a.u.
Vacancy density: 3.015e+21 1/cm3
Ionic conductivity: 5.247e-07 S/cm
Y=0.08, c=0.02: mu 5.601e-10 cm2/Vs, sigma 2.165e-07 S/cm
Y=0.20, c=0.05: mu 5.430e-10 cm2/Vs, sigma 5.247e-07 S/cm
Y=0.40, c=0.10: mu 5.144e-10 cm2/Vs, sigma 9.941e-07 S/cm
Energy gain per jump: 0.0510 eV
Field nonlinearity factor: 1.0937
Drift velocity: 5.939e+03 nm/s; transit: 1.684e-03 s
NEGLECTED EFFECTS
Neighbour repulsion, bulk permittivity: 0.904 eV
Same repulsion / kBT: 26.2
Chance of a neighbouring vacancy: 0.265
Y binding (rough): 0.3 eV; escape factor 1.66e-04
Barrier lower by 0.1 eV: D times 18.2
D at 300 K: 1.131e-14 cm2/s
Tunnelling factor, parabolic barrier: 1.0626
Breakdown (rough): 4.0 MV/cm; field ratio 0.25
Shift that screens the field: 0.0229 nm
Time for that shift at full field: 3.857e-06 s
Lattice / continuum decay, film mode: 0.99947
```
